# Why the memory function averages 1/τ and Boltzmann theory averages τ

**Q:** I have two formulas for the resistivity of the same doped semiconductor. One comes from a force-force correlation function, the other from the Boltzmann equation, and they disagree even though I use the same scattering potential. What does the first one calculate?

**A:** Let us fix the model first. Independent electrons of mass $m$, charge $-e$ and density $n$ occupy one parabolic, isotropic band with two spin states. They scatter elastically and weakly from randomly placed static centres of density $n_i$. Fields vary as $e^{-i\omega t}$. The memory function is a frequency-dependent friction rate $\Gamma(\omega)$, defined by

$$\sigma(\omega)=\frac{ne^2}{m}\,\frac{1}{\Gamma(\omega)-i\omega}.$$

This is a definition, so it costs no generality. The approximation enters when $\Gamma$ is computed. For $|\Gamma|\ll\omega$,

$$\frac1{\Gamma-i\omega}=\frac i\omega\,\frac1{1+i\Gamma/\omega}\simeq\frac i\omega+\frac{\Gamma}{\omega^2},
\qquad
\mathrm{Re}\,\sigma\simeq\frac{ne^2}{m}\frac{\mathrm{Re}\,\Gamma}{\omega^2}.$$

The absorption also follows from linear response. With many-electron states $a,b$ of probabilities $p_a,p_b$, total momentum $P$ along the field, current $-eP/m$ and volume $\mathcal V$,

$$\mathrm{Re}\,\sigma=\frac{\pi e^2}{m^2\omega\mathcal V}\sum_{ab}(p_a-p_b)|P_{ab}|^2\,\delta(\hbar\omega-E_b+E_a).$$

**Q:** Where does the force come in?

**A:** Kinetic energy commutes with $P$, so only the scattering potential $U$ changes the momentum. Since $[U,P]=i\hbar\,\partial U/\partial x$ and the force is $F=-\partial U/\partial x$, we have $[H,P]=-i\hbar F$. Between eigenstates,

$$(E_a-E_b)P_{ab}=-i\hbar F_{ab}.$$

The delta function sets $E_b-E_a=\hbar\omega$, hence $|P_{ab}|^2=|F_{ab}|^2/\omega^2$. Define $\chi''_{FF}=\pi\sum_{ab}(p_a-p_b)|F_{ab}|^2\delta(\hbar\omega-E_b+E_a)$. Equating the two expressions for the absorption gives

$$nm\,\mathrm{Re}\,\Gamma=\frac{\chi''_{FF}(\omega)}{\omega\mathcal V}.$$

The force is already first order in the potential. To lowest order, the states in $\chi''_{FF}$ can therefore be those of free electrons.

**Q:** Then please evaluate it. I want to see which average of the scattering rate appears.

**A:** Let $u_q$ be the Fourier transform of one centre's potential. The force contains $q_xU_{\mathbf q}$ times a density wave of wavevector $\mathbf q$. Different wavevectors do not mix in a uniform free gas. Averaging over random positions replaces $|U_{\mathbf q}|^2$ by $n_i\mathcal V|u_q|^2$, and isotropy replaces $q_x^2$ by $q^2/3$. So

$$nm\Gamma=\frac{n_i}{3}\int\!\frac{d^3q}{(2\pi)^3}\,q^2|u_q|^2\lim_{\omega\to0}\frac{\chi''(q,\omega)}{\omega},$$

where $\chi''$ is the free density response per volume,

$$\chi''=2\pi\!\int\!\frac{d^3k}{(2\pi)^3}\,[f(\varepsilon_{\mathbf k})-f(\varepsilon_{\mathbf k+\mathbf q})]\,\delta(\hbar\omega-\varepsilon_{\mathbf k+\mathbf q}+\varepsilon_{\mathbf k}).$$

At small $\omega$ the bracket is $\hbar\omega(-\partial f/\partial\varepsilon)$. The delta function fixes the component of $\mathbf k$ along $\mathbf q$ at $-q/2$ and contributes $m/(\hbar^2q)$. The transverse integral is

$$\int_0^\infty2\pi k_\perp dk_\perp\left(-\frac{\partial f}{\partial\varepsilon}\right)=\frac{2\pi m}{\hbar^2}f(\varepsilon_{q/2}),\qquad \varepsilon_{q/2}=\frac{\hbar^2q^2}{8m}.$$

Multiplying the factors gives $\chi''/\omega\to m^2f(\varepsilon_{q/2})/(2\pi\hbar^3q)$, and with $d^3q=4\pi q^2dq$

$$\Gamma=\frac{n_im}{12\pi^3n\hbar^3}\int_0^\infty q^3|u_q|^2f(\varepsilon_{q/2})\,dq .$$

Compare this with the golden-rule momentum-relaxation rate of an electron of wavevector $k$:

$$g(k)=\frac1{\tau(k)}=\frac{n_imk}{2\pi\hbar^3}\int_{-1}^{1}(1-\cos\theta)|u_q|^2\,d\cos\theta .$$

Since $q^2=2k^2(1-\cos\theta)$, we have $|d\cos\theta|=q\,dq/k^2$, and therefore

$$g(k)=\frac{n_im}{4\pi\hbar^3k^3}\int_0^{2k}q^3|u_q|^2\,dq .$$

The natural average follows from the density. Integrating $n=\pi^{-2}\int k^2f\,dk$ by parts gives $n=(3\pi^2)^{-1}\int k^3(-df/dk)\,dk$, so

$$\langle A\rangle=\frac{1}{3\pi^2n}\int_0^\infty k^3A\left(-\frac{df}{dk}\right)dk
=\frac{\int E^{3/2}A\,(-\partial f/\partial E)\,dE}{\int E^{3/2}(-\partial f/\partial E)\,dE}$$

is normalized. Put $g$ into it. The factors $k^3$ cancel, and exchanging the integrals leaves, for each $q$, the integral of $-df/dk$ over $k>q/2$, which is $f(\varepsilon_{q/2})$. The result is the expression for $\Gamma$ above. Hence

$$\Gamma=\langle1/\tau\rangle,\qquad \rho_M=\frac{m}{ne^2}\left\langle\frac1\tau\right\rangle .$$

The factor $1-\cos\theta$ is included: it came from the $q^2$ of the squared force. The disagreement with Boltzmann theory is not about small-angle scattering.

**Q:** Why does the Boltzmann equation not give the same average?

**A:** Because it lets each energy choose its own drift. Write the disturbed distribution as

$$f=f_0+\left(-\frac{\partial f_0}{\partial E}\right)\hbar k_xw(E),$$

which shifts the shell at energy $E$ by a drift velocity $w(E)$. Elastic collisions do not connect different energies. Within a shell, scattering turns $k_x$ on average into $k_x\cos\theta$, so the disturbance decays at the rate $g(E)$. In a field $\mathcal E$ along $x$, the common factor $-(\partial f_0/\partial E)\hbar k_x$ cancels and leaves

$$\dot w=-\frac{e\mathcal E}{m}-g(E)\,w .$$

The current is $-en\langle w\rangle$, with the same average as before, because each $k_x$ in the current meets the $k_x$ in the disturbance. Replacing $\dot w$ by $-i\omega w$,

$$\sigma(\omega)=\frac{ne^2}{m}\left\langle\frac1{g-i\omega}\right\rangle,\qquad
\rho_B=\frac{m}{ne^2\langle\tau\rangle}\quad(\omega=0).$$

The energy shells conduct in parallel. A shell with long $\tau$ acquires a large drift and carries a large share of the current. The memory result gives all shells the same drift and adds up their friction.

**Q:** Can I know in advance which resistivity is larger?

**A:** Yes, from a variational argument. For a trial drift $\phi(E)$, the friction power divided by the squared current defines a rate

$$\Gamma[\phi]=\frac{\langle g\phi^2\rangle}{\langle\phi\rangle^2}.$$

The Cauchy-Schwarz inequality gives

$$\langle\phi\rangle^2=\left\langle\sqrt g\,\phi\,\frac1{\sqrt g}\right\rangle^2\le\langle g\phi^2\rangle\langle\tau\rangle,
\qquad\text{so}\qquad \Gamma[\phi]\ge\frac1{\langle\tau\rangle}.$$

Equality requires $\phi\propto\tau$, the Boltzmann drift. A rigid drift, $\phi=1$, gives $\langle g\rangle$, the memory result. Therefore

$$R=\frac{\rho_M}{\rho_B}=\langle\tau\rangle\left\langle\frac1\tau\right\rangle\ge1,$$

with equality only if $\tau$ is constant over the energies that carry weight.

**Q:** But the force-force formula came from linear response. How can a correct expansion give the wrong dc resistivity?

**A:** It was derived for $|\Gamma|\ll\omega$ and then used at $\omega=0$. The kinetic equation shows what is lost. Combining its $\sigma(\omega)$ with the definition of $\Gamma(\omega)$, and writing $p=-i\omega$,

$$\Gamma=\frac1{\langle(g+p)^{-1}\rangle}-p .$$

For large $|p|$, and if the moments exist,

$$\left\langle\frac1{g+p}\right\rangle=\frac1p\left(1-\frac{\langle g\rangle}{p}+\frac{\langle g^2\rangle}{p^2}-\dots\right).$$

Taking the inverse to the same order,

$$\Gamma=p\left(1+\frac{\langle g\rangle}{p}+\frac{\langle g\rangle^2-\langle g^2\rangle}{p^2}+\dots\right)-p
=\langle g\rangle-\frac{\langle g^2\rangle-\langle g\rangle^2}{p}+\dots$$

The first term is the lowest-order memory function. The next contains the variance of the scattering rate. It is fourth order in the potential, since $g$ is second order, but it is divided by $\omega$. However weak the potential, this correction stops being small once $\omega$ falls to the scattering rates. At $p=0$ the unexpanded formula gives $1/\langle\tau\rangle$.

So $\langle1/\tau\rangle$ has its own regime: $\omega$ well above the scattering rates, yet low enough for the low-frequency density response that we used. In a dilute gas this means $\hbar\omega$ well below $kT$, and also $\omega$ well below $qv$, where $v$ is a thermal speed and $q$ a wavevector that matters in the force integral.

**Q:** Is there a picture in time?

**A:** Give all electrons the same small velocity at $t=0$ and switch the field off. The normalized current is $J(t)=\langle e^{-gt}\rangle$. Its initial slope is $-\langle g\rangle$, because all energies still have the same drift. The fast-relaxing shells then lose their current, and the slow ones remain. The dc conductivity is proportional to the area under the curve,

$$\int_0^\infty J(t)\,dt=\left\langle\frac1g\right\rangle=\langle\tau\rangle .$$

The lowest-order memory function reads the initial slope and continues it as a single exponential. The dc response also needs the tail.

**Q:** How large is the factor if $\tau$ follows a power law?

**A:** Take $\tau=\tau_0x^s$ with $x=E/kT$ and a dilute gas with Maxwell statistics. The weight is $x^{3/2}e^{-x}$. With the gamma function written as $\mathrm G(z)=\int_0^\infty x^{z-1}e^{-x}dx$,

$$\langle x^{s}\rangle=\frac{\mathrm G(5/2+s)}{\mathrm G(5/2)},\qquad
R=\frac{\mathrm G(5/2+s)\,\mathrm G(5/2-s)}{\mathrm G(5/2)^2}.$$

The prefactor $\tau_0$ cancels, and $R$ is the same for $s$ and $-s$. Two cases follow from the integral for $g(k)$.

- For short-range centres $u_q$ is constant. Then $g\propto k^{-3}k^4\propto E^{1/2}$, so $s=-1/2$. With $\mathrm G(5/2)^2=9\pi/16$ and $\mathrm G(2)\mathrm G(3)=2$, $R=32/(9\pi)\simeq1.13$.
- For charged centres $u_q\propto1/q^2$ at large $q$. The integral is then only logarithmic and $g\propto E^{-3/2}$ apart from the logarithm, so $s=3/2$. With $\mathrm G(4)\mathrm G(1)=6$, $R=32/(3\pi)\simeq3.40$.

At $s=2$ the factor is 11.7. The formula requires $|s|<5/2$. For $s\ge5/2$ the average rate diverges at low energy, and for $s\le-5/2$ the average time does. A pure power law must then be replaced by the true low-energy rate.

**Q:** In a metal I have never had to worry about this. Why does the difference disappear there?

**A:** In this isotropic model, only energies within a few $kT$ of the chemical potential $\mu$ then have weight, and $\tau$ hardly varies across them. If $\tau$ varies over the Fermi surface of a real metal, a difference remains even at $T=0$. For a smooth function $A$,

$$\int A\left(-\frac{\partial f}{\partial E}\right)dE=A(\mu)+\frac{\pi^2}{6}(kT)^2A''(\mu)+\dots$$

Set $t=(\pi^2/6)(kT/\mu)^2$. Integrating $E^{3/2+s}$ gives $\mu^{3/2+s}[1+t(3/2+s)(1/2+s)]$. In $R$ the integrals for $s$ and $-s$ are multiplied and divided by the square of the one for $s=0$. The powers of $\mu$ cancel, and

$$R-1\simeq t\left[\left(\tfrac32+s\right)\left(\tfrac12+s\right)+\left(\tfrac32-s\right)\left(\tfrac12-s\right)-\tfrac32\right]=2s^2t .$$

Therefore, to leading order,

$$R=1+\frac{\pi^2}{3}s^2\left(\frac{kT}{\mu}\right)^2 .$$

If $\tau$ is not a power law, $s$ is the local slope $d\ln\tau/d\ln E$ at $\mu$. For $s=3/2$ and $\mu=10kT$ the leading law gives 1.074 and the full average 1.072. At $\mu=5kT$ they are 1.296 and 1.253, so there the law is only a rough guide.

**Q:** My samples are not metals. Take lightly doped n-type GaAs in liquid nitrogen. What do the two formulas give?

**A:** I use rough GaAs-like values: mass $0.067m_e$, relative permittivity 12.9, $T=77$ K, and $n=n_i=5\times10^{15}$ cm$^{-3}$. The centres are charged donors with $u_q=e^2/[\epsilon(q^2+\kappa^2)]$, up to a sign that does not matter here. The permittivity is $\epsilon$ and the screening length $1/\kappa=31.2$ nm. Substituting $y=q^2$ in the rate integral,

$$\int_0^{2k}\frac{q^3dq}{(q^2+\kappa^2)^2}=\frac12\int_0^{4k^2}\frac{y\,dy}{(y+\kappa^2)^2}
=\frac12\left[\ln(1+b)-\frac b{1+b}\right],\quad b=\frac{4k^2}{\kappa^2},$$

$$\frac1\tau=\frac{n_ime^4}{8\pi\epsilon^2\hbar^3k^3}\left[\ln(1+b)-\frac b{1+b}\right].$$

The relaxation time rises from 0.39 ps at $E=0.5kT$ to 2.5 ps at $2.5kT$ and 7.7 ps at $6kT$. Full Fermi statistics give

$$\langle1/\tau\rangle=0.726\ \mathrm{ps}^{-1},\qquad \langle\tau\rangle=2.76\ \mathrm{ps},\qquad R=0.726\times2.76\simeq2.00 .$$

The force-force integral over $q$, evaluated separately, also gives 0.726 ps$^{-1}$. With $e/m=2.63\times10^{12}$ C/kg, the mobilities are

$$\frac{e}{m\langle1/\tau\rangle}=3.62\times10^4\ \mathrm{cm^2/Vs},\qquad
\frac{e\langle\tau\rangle}{m}=7.24\times10^4\ \mathrm{cm^2/Vs}.$$

The resistivities are 0.0345 and 0.0172 $\Omega$ cm.

**Q:** You gave 3.40 for charged centres. Why is it 2.00 here?

**A:** The rate is not a pure power, mainly because the bracket grows with energy. Since $b\propto E$, differentiating the rate formula gives the local slope

$$\frac{d\ln\tau}{d\ln E}=\frac32-\frac{b^2}{(1+b)^2\left[\ln(1+b)-b/(1+b)\right]}.$$

At $E=kT$, $b\simeq46$ and the slope is about 1.2 instead of 1.5. The power-law formula with $s=1.2$ gives $R\simeq2.1$, close to the full result. Where $b\ll1$ the bracket tends to $b^2/2\propto k^4$ and the rate vanishes as $E^{1/2}$ towards zero energy. Here the rate starts to fall only below about $0.01kT$, where there is very little weight, and it reaches the $E^{1/2}$ law at still lower energies.

**Q:** Can the memory result be repaired without going to the full Boltzmann solution?

**A:** Yes, by giving the drift more freedom. Minimize $\Gamma[\phi]$ over polynomials in $x$. A constant drift gives the memory mobility, $3.62\times10^4$ cm²/Vs. A drift of the form $c_0+c_1x$ already gives $7.18\times10^4$, and adding $x^2$ gives $7.24\times10^4$. In this example, most of the difference is the missing freedom of faster electrons to drift more.

**Q:** Would a high-frequency measurement show the larger rate?

**A:** In this model $\mathrm{Re}\,\Gamma$ rises from 0.36 ps$^{-1}$ at $\omega=0$ to 0.52 at $\omega=1$ ps$^{-1}$ and 0.62 at 3 ps$^{-1}$. At 10 ps$^{-1}$ the kinetic formula gives 0.69, still below 0.73. But the low-frequency treatment is no longer justified there: $kT/\hbar$ is 10.1 ps$^{-1}$, and with $v=\sqrt{kT/m}$ the rate $\kappa v$ is only about 4 ps$^{-1}$. The plasma frequency is also about 4 ps$^{-1}$, so static screening fails in the same range. Even with static screening kept, the lowest-order force-force rate itself falls from 0.73 ps$^{-1}$ at low frequency to 0.68 at $\omega=3$ ps$^{-1}$ and 0.47 at 10 ps$^{-1}$. The sample has no wide window in which the plateau could be seen cleanly.

In time the contrast is stronger. After $t=5/\langle1/\tau\rangle$, about 6.9 ps, 9.9% of a kicked current remains. A single exponential with the initial rate would leave 0.7%.

**Q:** Electrons also collide with each other. Do they not force a common drift?

**A:** They push towards one, and that is the second regime in which the memory average is right. As a simple model, add relaxation at a rate $\gamma$ towards the mean drift:

$$0=-\frac{e\mathcal E}{m}-gw-\gamma(w-\langle w\rangle).$$

The added term averages to zero, so it conserves total momentum. With $w=-(e\mathcal E/m)v$ this becomes $(g+\gamma)v=1+\gamma\langle v\rangle$. Divide by $g+\gamma$, average, and set $A=\langle1/(g+\gamma)\rangle$:

$$\langle v\rangle=A(1+\gamma\langle v\rangle),\qquad
\frac1{\langle v\rangle}=\frac1A-\gamma .$$

This is the earlier formula for $\Gamma$ with $p$ replaced by $\gamma$. Slow mixing leaves $1/\langle\tau\rangle$, and fast mixing gives $\langle1/\tau\rangle$. For $\gamma$ equal to 0.3, 1 and 10 times $\langle1/\tau\rangle$, the mobility is $6.0$, $5.2$ and $4.0\times10^4$ cm²/Vs. I have scanned $\gamma$, not computed it for GaAs, so these numbers show the sensitivity and are not a prediction.

**Q:** How far should I trust the 7.2 × 10⁴ for a real wafer?

**A:** As an impurity-only estimate. Real n-type GaAs at this temperature and doping has mobilities of several $10^4$ cm²/Vs, roughly, so the model is in the right region but probably high. The omitted effects have these sizes:

- **Electron-electron collisions.** With statically screened collisions between the electrons, treated in the Born approximation with exchange, the Boltzmann mobility falls by about 20%, to $5.8\times10^4$ cm²/Vs. The memory value does not change, so the ratio becomes about 1.6.
- **Phonons.** I added approximate relaxation rates for polar-optical phonons of 36 meV and for acoustic phonons with a deformation potential of 8 eV and an elastic constant of $1.4\times10^{11}$ Pa. The Boltzmann mobility falls by 33%, to $4.9\times10^4$ cm²/Vs, and the memory value by 24%, to $2.8\times10^4$. The optical rate used here is the total scattering rate, which somewhat overstates the loss of momentum. Treating the energy exchange and the momentum loss explicitly gives falls of about 31% and 20% instead. Piezoelectric scattering is still missing.
- **Weak scattering.** The Born expansion parameter is about 0.57 at the mean weighted energy, which is not small. Phase shifts for the same screened attraction change the memory mobility by +6% and the Boltzmann one by −0.5%. The ratio becomes 1.88.
- **Freeze-out.** For isolated donors at this concentration only about 76% would be ionized. The example instead fixes both the carrier and the charged-donor density at $5\times10^{15}$ cm$^{-3}$.
- **Band shape.** For a gap of 1.5 eV, nonparabolicity is a correction of about 2% at the mean weighted energy. In a simple nonparabolic band it lowers the Boltzmann mobility by about 4%.

Interference between successive scattering events is also left out, and I have not estimated it.

**Q:** And if I dope more heavily?

**A:** Keep $T=77$ K and let the donor density and the screening follow $n$. In the Born model $R$ falls to 1.26 at $10^{17}$ cm$^{-3}$, where $\mu=1.2kT$, and to 1.04 at $10^{18}$ cm$^{-3}$, where $\mu=8.1kT$. Cooling the densest case to 10 K, with all donors still taken as ionized, leaves $R-1=7.3\times10^{-4}$, which agrees with the leading degenerate law.

For your lightly doped samples the choice matters when you infer a donor density from a measured dc mobility. Suppose charged donors dominate, electron-electron mixing is slow, and screening is held fixed. Both model mobilities then vary as $1/n_i$. Using the memory formula instead of the Boltzmann one would give a donor density too small by the factor $R$, which is 2.0 in the GaAs example. Mixing is not really slow there, because there are as many electrons as charged donors. With the electron-electron collisions estimated above, the factor is about 1.6.

## Numbers as computed

```
Input mass 0.067 m_e, static permittivity 12.9
Input T = 77 K, n = 5.0e+15 cm^-3
Thermal energy kT = 6.635 meV
Reduced chemical potential mu/kT = -2.395
Screening length = 31.23 nm
Effective Bohr radius = 10.19 nm
Effective Rydberg = 5.478 meV
Born tau at E = 0.5 kT: 0.386 ps
Born tau at E = 2.5 kT: 2.539 ps
Born tau at E = 6.0 kT: 7.672 ps
<1/tau> energy average = 0.7257 ps^-1
<1/tau> force-force integral = 0.7257 ps^-1
<tau> = 2.7591 ps
1/<tau> = 0.3624 ps^-1
Memory mobility = 36174 cm2/Vs
Boltzmann mobility = 72428 cm2/Vs
Memory resistivity = 0.03451 ohm cm
Boltzmann resistivity = 0.01724 ohm cm
Ratio R = 2.0022
Variational mobility, 1 terms = 36174 cm2/Vs
Variational mobility, 2 terms = 71843 cm2/Vs
Variational mobility, 3 terms = 72408 cm2/Vs
Variational mobility, 5 terms = 72427 cm2/Vs
Re Gamma at omega = 0 ps^-1: 0.3624 ps^-1
Re Gamma at omega = 0.3 ps^-1: 0.4295 ps^-1
Re Gamma at omega = 1 ps^-1: 0.5243 ps^-1
Re Gamma at omega = 3 ps^-1: 0.6220 ps^-1
Re Gamma at omega = 10 ps^-1: 0.6948 ps^-1
Quantum limit kT/hbar = 10.08 ps^-1
Kicked current at t<1/tau> = 1: 0.4957 (single exponential 0.3679)
Kicked current at t<1/tau> = 5: 0.0987 (single exponential 0.0067)
Maxwell R for s = +/-0.5: 1.1318
Maxwell R for s = +/-1.0: 1.6667
Maxwell R for s = +/-1.5: 3.3953
Maxwell R for s = +/-2.0: 11.6667
R for s = 1.5, mu/kT = 5: 1.25317 (leading law 1.29609)
R for s = 1.5, mu/kT = 10: 1.07178 (leading law 1.07402)
R for s = 1.5, mu/kT = 20: 1.01837 (leading law 1.01851)
R for s = 1.5, mu/kT = 50: 1.00296 (leading law 1.00296)
n = 1e+17 cm^-3: mu/kT = 1.18, R = 1.2649
n = 1e+18 cm^-3: mu/kT = 8.10, R = 1.0399
n = 1e18 cm^-3, 10 K: R-1 = 7.323e-04, law 7.335e-04
Born parameter 1/(k a) at mean E = 0.570
Phase-shift memory mobility = 38383 cm2/Vs
Phase-shift Boltzmann mobility = 72070 cm2/Vs
Phase-shift ratio R = 1.8776
Phase-shift convergence change = 0.0005 %
With phonons: memory mobility = 27643 cm2/Vs
With phonons: Boltzmann mobility = 48728 cm2/Vs
e-e rate 0.3 <1/tau>: mobility = 59952 cm2/Vs
e-e rate 1 <1/tau>: mobility = 51662 cm2/Vs
e-e rate 10 <1/tau>: mobility = 40214 cm2/Vs
Ionized fraction, isolated donors = 0.764
Nonparabolicity scale 2<E>/gap = 2.25 %
```
